# Choosing the oxygen chemical potential for Si/HfO2 interface terminations

## Two slabs that differ by two oxygen atoms

Take two models of a Si/HfO2 interface with the same silicon, the same hafnium and the same back surface. One has eight oxygen atoms per cell in the interface plane, the other six. Suppose that removing the two atoms and turning them into O2 gas costs 7.9 eV. Which interface is stable?

The total energies alone cannot say, because the slabs have different compositions. The answer depends on what an oxygen atom is worth where it goes. Let $\mu$ be the oxygen chemical potential, measured from half an O2 molecule at the working temperature and 1 bar. Moving two atoms into a reservoir at $\mu$ changes the free energy by

$$\Delta\Omega = 7.9\ \mathrm{eV}+2\mu .$$

This vanishes at $\mu=-3.95$ eV. Above that value the eight-atom interface is lower; below it, the six-atom one.

The setting discussed here is this $\mu$, or the range of $\mu$, that is supplied when slab total energies are converted into interface free energies. Any number can be entered, but few describe silicon and HfO2 in equilibrium.

## What is subtracted from the slab energy

Measure all free energies from bulk silicon, hafnium metal and half O2 at temperature $T$. A slab with free energy $G$ contains $N_{\rm Hf}$ and $N_{\rm O}$ atoms of the oxide elements. Its interface has area $A$. Its outer surfaces, the back of the oxide and the far side of the silicon, have the total excess energy $A\sigma$; if the silicon continues into bulk, only the oxide surface counts. The interface free energy per area, $\gamma$, is what remains after the atoms are paid for:

$$A\gamma=G-N_{\rm Si}\mu_{\rm Si}-N_{\rm Hf}\mu_{\rm Hf}-N_{\rm O}\mu-A\sigma .$$

Equilibrium with both bulk solids removes two of the three potentials. Bulk silicon gives $\mu_{\rm Si}=0$. Bulk HfO2, with formation free energy $g$ per formula unit, gives $\mu_{\rm Hf}+2\mu=g$. Hence

$$N_{\rm Hf}\mu_{\rm Hf}+N_{\rm O}\mu=N_{\rm Hf}(g-2\mu)+N_{\rm O}\mu=N_{\rm Hf}\,g+n\mu,$$

where $n=N_{\rm O}-2N_{\rm Hf}$ is the oxygen excess. Therefore

$$A\gamma=F-n\mu,\qquad F=G-N_{\rm Hf}\,g-A\sigma .$$

The outer surfaces must be the same in all slabs and, in this form, carry no oxygen excess. Otherwise $\sigma$ depends on $\mu$, and $F-n\mu$ holds only with $\sigma$ taken at $\mu=0$ and the surface excess subtracted from $n$. A superlattice with two unlike interfaces yields the sum of their energies, not each one.

Adding a formula unit of HfO2 deep in the film raises $G$ by $g$ and leaves $n$ unchanged, so $F$ does not depend on thickness. This gives a practical diagnosis. If $g$ is too high by $\delta$, then $F$ is too low by $N_{\rm Hf}\delta$. With four Hf per layer, $A=0.590$ nm² and $\delta=0.01$ eV, ten added layers (2.55 nm) shift $\gamma$ by $-40\times0.01/0.590=-0.68$ eV/nm². Compute at least three thicknesses, since two points cannot show whether a drift is linear; if $\gamma$ drifts linearly, use for $g$ the energy of the oxide in the same strain state and with the same numerical settings as the film.

## Which terminations can appear

At each $\mu$ the lowest interface free energy among the structures considered is

$$\gamma_{\min}(\mu)=\min_i\frac{F_i-n_i\mu}{A}.$$

It is a minimum of straight lines, hence concave, with slope $-n_i/A$ on each segment. Two terminations cross where $F_i-n_i\mu=F_j-n_j\mu$, that is, at

$$\mu_{ij}=\frac{F_j-F_i}{n_j-n_i},$$

and the one with more oxygen is lower above the crossing.

Some candidates can be discarded before any $\mu$ is chosen. Suppose $n_j=\lambda n_i+(1-\lambda)n_k$ with $0<\lambda<1$, and $F_j>\lambda F_i+(1-\lambda)F_k$. Subtracting $n_j\mu$ from both sides gives

$$F_j-n_j\mu>\lambda(F_i-n_i\mu)+(1-\lambda)(F_k-n_k\mu).$$

The right side is an average, so it is no lower than the smaller of its two terms. Termination $j$ therefore never has the lowest free energy, although thermal mixing can still make it common. The survivors lie on the lower convex hull of $F$ plotted against $n$. Its vertices are lowest over a range of $\mu$; a point on an edge between two vertices only ties with them at their crossing.

The procedure is to list the oxygen occupations of the interface cell, merge those related by symmetry, keep the lowest $F$ at each $n$, build the hull and compute the crossings of neighbouring vertices. A structure missing from the list can only lower $\gamma_{\min}$, so the result is an upper bound within the chosen energy method.

## The permitted range of $\mu$

A phase Si$_a$Hf$_b$O$_c$ with formation free energy $G_p$ does not precipitate if the chemical potentials of its atoms add up to no more than its formation free energy:

$$a\mu_{\rm Si}+b\mu_{\rm Hf}+c\mu\le G_p .$$

Inserting $\mu_{\rm Si}=0$ and $\mu_{\rm Hf}=g-2\mu$ gives

$$(c-2b)\mu\le G_p-bg .$$

If $c>2b$, this is an upper bound. If $c<2b$, division by a negative number reverses the inequality and gives a lower bound. If $c=2b$, $\mu$ drops out and the phase is either harmless or forms at any $\mu$.

For the example I take rough formation free energies near 1000 K, in eV per formula unit: HfO2 $-10.0$, SiO2 $-7.6$, HfSiO4 $-17.8$, HfSi2 $-1.8$ and HfSi $-1.5$. The bounds are:

- HfSiO4: $2\mu\le-17.8+10.0$, so $\mu\le-3.90$ eV.
- SiO2: $2\mu\le-7.6$, so $\mu\le-3.80$ eV, which is weaker.
- HfSi2: $-2\mu\le-1.8+10.0$, so $\mu\ge-4.10$ eV.
- HfSi: $-2\mu\le-1.5+10.0$, so $\mu\ge-4.25$ eV, which is weaker.

The window is $-4.10$ to $-3.90$ eV. With hafnium metal and O2 gas as the only competitors it would run from $-5$ to 0 eV, twenty-five times as wide.

The window can also be empty. Let phase $p$ lack $s$ oxygen atoms relative to HfO2 ($c-2b=-s$) and phase $q$ have $t$ extra. Write $D_p=G_p-b_pg$ and $D_q=G_q-b_qg$. The bounds are $-D_p/s$ and $D_q/t$, so the width is

$$\frac{D_q}{t}+\frac{D_p}{s}=\frac{sD_q+tD_p}{st}.$$

The numerator is the free energy of making $s$ units of $q$ and $t$ units of $p$ from silicon and HfO2, with no net oxygen exchanged. A positive width thus means that this reaction does not run. Any oxygen-balanced set of products can be split into such pairs and phases with $c=2b$, so the window is non-empty exactly when no reaction of silicon with HfO2 to the listed phases lowers the free energy. It shrinks to a single point when the limiting reaction has zero free energy.

Here the limiting reaction is

$$2\,\mathrm{HfO_2}+3\,\mathrm{Si}\rightarrow\mathrm{HfSiO_4}+\mathrm{HfSi_2},$$

with $\Delta G=-17.8-1.8+20.0=0.4$ eV. If the silicide were more stable by that amount, at $-2.2$ eV, the window would close.

## A worked interface

The example is a 2×2 cell of Si(001) under fluorite-type HfO2, with eight oxygen sites in the interface plane. Four are bridge sites, lying between two silicon atoms along their cut bonds; four are not. The energies come from a bond model with round parameters, not from a first-principles calculation, and contain no interface vibrations:

- An Hf–O bond gains 1.4 eV; neighbouring oxygen atoms repel by 0.2 eV. In bulk, eight bonds and six repelling pairs per formula unit give $-11.2+1.2=-10.0$ eV.
- A Si–O bond gains 1.9 eV at a bridge site and 1.0 eV elsewhere, with two such bonds per oxygen atom.
- Each of the eight cut silicon bonds costs 1.2 eV.
- Each missing oxygen atom leaves an electron pair. The pair costs 0.5 eV, unless it forms a Si–Si dimer across a vacant bridge site, which gains 1.6 eV. The cell has two rows of bridge sites, and each row can hold one dimer.
- Each side-by-side contact between dimers gains 0.05 eV.

**Full plane.** The film ends at the back in a half-filled oxygen plane. A free film with two such surfaces lacks 16 Hf–O bonds and 24 repulsions relative to bulk. Its excess is $22.4-4.8=17.6$ eV, or 8.8 eV per surface. The film with a full interface plane lacks 8 bonds and 4 repulsions, an excess of $11.2-0.8=10.4$ eV. Subtracting the back surface leaves 1.6 eV. The silicon side adds $8\times1.2=9.6$ eV for cut bonds and $-8\times1.9-8\times1.0=-23.2$ eV for Si–O bonds. Thus $F=1.6+9.6-23.2=-12.0$ eV. The excess is $n=4$, because the neutral film has four oxygen atoms in this plane.

**Six atoms.** Removing a bridge oxygen breaks two Hf–O and two Si–O bonds, relieves five repulsions and allows a dimer: $2.8+3.8-1.0-1.6=4.0$ eV. Two removals, one per row and side by side, cost $8.0-2\times0.05=7.9$ eV; in this periodic cell each dimer meets the other on both sides. This is the 7.9 eV of the opening, and $F=-4.1$ eV.

Evaluating all 256 occupations, which form 49 symmetry classes, gives these lowest values:

| O atoms | $n$ | $F$ (eV) |
|---|---|---|
| 8 | 4 | −12.0 |
| 7 | 3 | −8.0 |
| 6 | 2 | −4.1 |
| 5 | 1 | 0.6 |
| 4 | 0 | 5.2 |
| 3 | −1 | 10.0 |
| 2 | −2 | 14.7 |
| 1 | −3 | 21.6 |
| 0 | −4 | 28.5 |

Seven atoms lose narrowly: the midpoint between the neighbours is $-8.05$ eV, and $-8.0$ lies above it. The hull vertices are 8, 6, 4, 2 and 0 atoms, with crossings at $-3.95$, $-4.65$, $-4.75$ and $-6.90$ eV. The wide range from $-5$ to 0 eV would show four terminations. The proper window keeps two: six atoms from $-4.10$ to $-3.95$ eV, and eight from there to $-3.90$ eV. At the crossing

$$\gamma=\frac{-12.0+4\times3.95}{0.590}=6.4\ \mathrm{eV/nm^2}=1.0\ \mathrm{J/m^2}.$$

Across the window $\gamma$ falls from 7.0 to 6.1 eV/nm².

Dimers keep the six-atom interface in the window. Without them a bridge vacancy costs $5.6+0.5=6.1$ eV, and a non-bridge vacancy costs $2.8+2.0-1.0+0.5=4.3$ eV. Oxygen then first leaves at $\mu=-4.3$ eV, below the silicide limit, and the full plane covers the whole window.

## What happens beyond the limits

A closed sample with a fixed number of oxygen atoms shows what the bounds mean. This section leaves out thermal mixing of different occupations, which is taken up in the guidance below. Let the excess per interface cell be 3. At lowest free energy, half the area takes six atoms and half takes eight, neglecting the boundary between them, and $\mu$ is pinned at $-3.95$ eV. With an excess of 5, the full plane holds 4. The remaining atom makes half a unit of HfSiO4 through $\mathrm{Si+HfO_2+2O\rightarrow HfSiO_4}$, and $\mu$ stays at $-3.90$ eV. With an excess of 1, the six-atom plane holds 2, and the missing atom is supplied by forming half a unit of HfSi2 at $\mu=-4.10$ eV. Above an excess of 4 or below an excess of 2, a change in oxygen content alters the amount of precipitate, not the termination.

A thin film can overstep a bound slightly without forming the new phase. At 0.05 eV above the silicate limit the reaction gains 0.10 eV per unit. If a silicate layer adds an assumed 3 eV/nm² of interface energy and occupies roughly 0.066 nm³ per unit, it pays for itself beyond $3\times0.066/0.10\approx2$ nm. Such a layer consumes about 1 nm of HfO2, so with these assumed numbers the bulk limit need not be decisive for films thinner than that.

## Guidance for setting $\mu$

**Derive the range from all competing solids.** Include silicates and silicides, not just the metal and O2, and calculate them by the same method as the slabs. If the lower bound exceeds the upper, report that the two solids react; do not draw the diagram.

**Separate the solids from the gas reference.** Changing the assigned energy of O2 moves the zero of $\mu$. Crossings and bounds set by solids then move together, and their order is unchanged. The conversion to pressure does change.

**Translate $\mu$ into an ambient.** For an ideal gas $\mu=\tfrac12k_{\rm B}T\ln(p/1\,\mathrm{bar})$. At 1000 K, $k_{\rm B}T=0.0862$ eV, and the crossing corresponds to about $10^{-37}$ Torr of O2. In a hydrogen–steam mixture $\mu=G_{\rm H_2O}+k_{\rm B}T\ln(p_{\rm H_2O}/p_{\rm H_2})$. With $G_{\rm H_2O}\approx-2.0$ eV, the ratio is $e^{-1.95/0.0862}\approx1.5\times10^{-10}$. A wetter gas than the window allows favours silicate.

**Compare crossings with the energy error.** Strengthening each dimer by 0.1 eV lowers the two-dimer state by 0.2 eV and moves the crossing by 0.1 eV to $-3.85$ eV. That is outside the window, leaving six atoms as the one stable termination.

**Do not read sharp lines as sharp transitions.** At the crossing the full plane and the two side-by-side arrangements of six atoms have equal energy, while four seven-atom arrangements lie 0.05 eV higher. Boltzmann weights over all occupations of an independent 2×2 cell at 1000 K give 17%, 39% and 44% for eight, seven and six atoms. Mixing lowers $\gamma$ by 0.26 eV/nm², or 4%. This is small against $\gamma$ itself, but not against the gap between the two terminations, which is at most 0.17 eV/nm² from the crossing to the silicate limit. In that range the label "the stable termination" loses its meaning: even at the silicate limit the weights are only 32% for eight atoms and 41% for seven, with a mean excess of about 3.1 instead of 4. At the silicide limit the label serves better, since six atoms have 86%. In a closed sample at 1000 K, $\mu$ therefore changes smoothly with oxygen content between the two limits instead of being pinned at the crossing, and silicate starts to form before the plane is full. These percentages belong to the small cell, which overstates the order at the silicide limit. For an extended interface with the same bond parameters the change is still smooth, but the mean excess per 2×2 area runs from about 2.4 at the silicide limit (2.15 in the small cell) to about 3.2 at the silicate limit, and mixing at the crossing lowers $\gamma$ by about 0.22 eV/nm².

## The model beside a real gate stack

The lattice constants (0.543 and 0.51 nm) and bulk free energies are rough typical values; the 1 J/m² follows from chosen bond parameters and is not a prediction. Real HfO2 films are commonly amorphous or polycrystalline, and the stack usually contains a thin silicon-oxide-like layer, so the abrupt fluorite interface is an idealisation. The 2×2 cell also puts the oxide in registry with the silicon but leaves out the elastic energy this requires. In a fully coherent film the 6.5% mismatch strain $\varepsilon$ would store $u=M\varepsilon^2v$ per formula unit. With a rough biaxial modulus $M=300$ GPa and $v=0.51^3/4=0.033$ nm³, $u=0.26$ eV. Replacing $g$ by $g+u$ raises the lower bound by $u/2$ to $-3.97$ eV and lowers the upper to $-4.03$ eV: the window is gone. In this linear-elastic estimate it closes at 5.7% strain; a single-crystal cubic (001) film is probably stiffer, perhaps twice the assumed 300 GPa, which would close it near 4% strain. Such a film is also metastable against relaxed HfO2. Even without strain, fluorite-type HfO2 is metastable at 1000 K against the monoclinic form, a free-energy cost that the model omits. Monoclinic or relaxed HfO2 is a phase with $c=2b$, so in full equilibrium it forms at any $\mu$; a window for the fluorite or strained film exists only while that change is kinetically blocked. Under that constraint the cost narrows the window in the same way as strain and, with the numbers used here, closes it once it reaches 0.20 eV per formula unit. Strain, the crystal form of the oxide and the silicate and silicide energies therefore decide whether an equilibrium diagram exists at all, before the choice of termination matters. Silicon can also leave as SiO gas. With a rough formation free energy of $-1.9$ eV, its equilibrium pressure at the crossing is $e^{(-3.95+1.9)/0.0862}$ bar, about $3.5\times10^{-8}$ Torr, so continuous pumping to lower pressure can erode the interface.
